**Carbon antisite in SiC: abundance without a gap level**

A short-range isovalent perturbation has a gap level only where 1 = U G(E), with U the on-site energy shift and G the host Green function on that site. The program asserts that the antisite has no such root in either the s or p channel of an sp3 lattice model, and that a stronger isovalent shift does bind. In the p channel the antisite shift is −2.2 eV and the threshold is about −8.0 eV. The program's two-point extrapolation to the band edge gives −7.8 eV, because it leaves a term linear in the distance from the edge. Direct diagonalization of a 64-atom cell agrees with the condition 1 = U G, and the antisite's apparent depth shrinks with cell size while the strong perturbation's level converges to 0.5 eV. Further assertions cover a relaxed antisite, a wider-gap host, short-range and Coulomb binding, defect statistics, the DLTS peak condition and the capacitance step. With rough formation energies of 3.5 and 4.5 eV at 2300 K, antisites outnumber carbon vacancies by a factor of about 155, a ratio very sensitive to those inputs. Self-trapping of carriers is not calculated, and the lattice model is not a first-principles proof for real SiC.

## Numerical check

```python
"""Abundance of a defect versus its visibility in deep-level spectra.

Result under test: a neutral, isovalent substitution (carbon on a silicon site)
with on-site energy shift U has a gap level only if 1 = U*G(E) has a root in the
gap, G being the host Green function on that site.  In three dimensions this
needs a finite strength.  The equilibrium abundance of a
neutral defect follows from formation energy, temperature and site density.

Host: sp3 orbitals on the zincblende lattice, round model parameters in the
regime of cubic SiC.  Coordinates are in units of a quarter lattice constant.
Energies in eV.  E_v, E_c: band edges.  N: cubic cells along a supercell edge.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammaln

# ---------------------------------------------------------------- host model
SI_S, SI_P, C_S, C_P = -4.8, 4.3, -8.5, 2.1
V_SS, V_XX, V_XY, V_SP = -12.4, 4.5, 5.9, 6.0   # sums over four bonds
SIGMA2 = 1.3                                    # Si-Si p-p sigma coupling
NEAR = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
SECOND = np.array([[x, y, z] for x in (-2, 0, 2) for y in (-2, 0, 2)
                   for z in (-2, 0, 2) if abs(x) + abs(y) + abs(z) == 4])


def bond_block(d):
    """Coupling of Si orbitals (rows) to C orbitals (columns) along d."""
    b = np.zeros((4, 4))
    b[0, 0] = V_SS
    b[0, 1:] = V_SP * d
    b[1:, 0] = -V_SP * d
    b[1:, 1:] = V_XY * np.outer(d, d)
    b[[1, 2, 3], [1, 2, 3]] = V_XX
    return b / 4


def second_block(d, sigma2):
    b = np.zeros((4, 4))
    b[1:, 1:] = sigma2 * np.outer(d, d) / (d @ d)
    return b


def bloch(k, sigma2):
    k = np.atleast_2d(k)
    h = np.zeros((len(k), 8, 8), complex)
    for d in NEAR:
        h[:, :4, 4:] += np.exp(1j * k @ d)[:, None, None] * bond_block(d)
    h[:, 4:, :4] = np.conj(np.swapaxes(h[:, :4, 4:], 1, 2))
    for d in SECOND:
        h[:, :4, :4] += (np.exp(1j * k @ d)[:, None, None]
                         * second_block(d, sigma2))
    h[:, range(8), range(8)] += [SI_S] + [SI_P] * 3 + [C_S] + [C_P] * 3
    return h


def primitive_mesh(n):
    cell = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])
    recip = 2 * np.pi * np.linalg.inv(cell).T
    m = np.indices((n, n, n)).reshape(3, -1).T / n
    return m @ recip


def folded_mesh(n_cell):
    """Wave vectors that fold to Gamma of the cubic supercell (each twice)."""
    m = np.indices((2 * n_cell,) * 3).reshape(3, -1).T
    return 2 * np.pi * m / (4 * n_cell)


class Host:
    def __init__(self, k, sigma2=SIGMA2):
        self.k, self.sigma2 = k, sigma2
        self.e, self.v = np.linalg.eigh(bloch(k, sigma2))
        w = np.abs(self.v) ** 2
        self.weight = {"s": w[:, 0, :], "p": w[:, 1:4, :].mean(axis=1)}
        self.ev, self.ec = self.e[:, 3].max(), self.e[:, 4].min()

    def green(self, energy, channel):
        return np.sum(self.weight[channel] / (energy - self.e)) / len(self.k)

    def true_edges(self):
        def band(k, j):
            return np.linalg.eigvalsh(bloch(k, self.sigma2))[0, j]
        opts = {"xatol": 1e-6, "fatol": 1e-10}
        top = minimize(lambda k: -band(k, 3), self.k[self.e[:, 3].argmax()],
                       method="Nelder-Mead", options=opts)
        low = minimize(lambda k: band(k, 4), self.k[self.e[:, 4].argmin()],
                       method="Nelder-Mead", options=opts)
        return max(self.ev, -top.fun), min(self.ec, low.fun)

    def edge_green(self, ec, channel):
        """Estimate at E_c: cancels any square-root term, leaves a linear one."""
        return (2 * self.green(ec - 0.04, channel)
                - self.green(ec - 0.16, channel))

    def p_level(self, u):
        return brentq(lambda x: self.green(x, "p") - 1 / u,
                      self.ev + 1e-7, self.ec - 1e-7, xtol=1e-13)


def defect_supercell(n_cell, u_s, u_p, contraction=0.0):
    """Eigenvalues with one changed Si site; bonds scale as length**-2."""
    size = 4 * n_cell
    si = [(x, y, z) for x in range(0, size, 2) for y in range(0, size, 2)
          for z in range(0, size, 2) if (x + y + z) % 4 == 0]
    n = len(si)
    si_index = {r: i for i, r in enumerate(si)}
    c_index = {tuple(int(q + 1) % size for q in r): i
               for i, r in enumerate(si)}

    def wrap(r, d):
        return tuple(int(q) for q in (np.array(r) + d) % size)

    neighbours = {c_index[wrap(si[0], d)] for d in NEAR}
    inner = (1 - contraction) ** -2
    back = 1 / (1 + contraction ** 2 + 2 * contraction / 3)
    bonds = [(d, bond_block(d)) for d in NEAR]
    seconds = [(d, second_block(d, SIGMA2)) for d in SECOND]
    h = np.zeros((8 * n, 8 * n))
    for i, r in enumerate(si):
        a = slice(4 * i, 4 * i + 4)
        for d, block in bonds:
            j = c_index[wrap(r, d)]
            scale = inner if i == 0 else (back if j in neighbours else 1.0)
            b = slice(4 * (n + j), 4 * (n + j) + 4)
            h[a, b] += scale * block
            h[b, a] += scale * block.T
        for d, block in seconds:
            j = si_index[wrap(r, d)]
            h[a, 4 * j:4 * j + 4] += block
    onsite = np.array([SI_S] + [SI_P] * 3) .tolist() * n
    onsite += [C_S, C_P, C_P, C_P] * n
    onsite = np.array(onsite)
    onsite[:4] += [u_s, u_p, u_p, u_p]
    h[np.diag_indices(8 * n)] += onsite
    return np.linalg.eigvalsh(h), 4 * n


u_s, u_p = C_S - SI_S, C_P - SI_P
coarse, fine = Host(primitive_mesh(20)), Host(primitive_mesh(28))
ev, ec = fine.true_edges()
assert 1.5 < ec - ev < 3.5
g_s, g_p = fine.edge_green(ec, "s"), fine.edge_green(ec, "p")
g_p_coarse = coarse.edge_green(ec, "p")
assert g_p < 0 and abs(g_p_coarse / g_p - 1) < 0.05
u_crit = 1 / g_p
# no root in the gap for either channel of the attractive antisite
assert g_p > 1 / u_p and g_s > 1 / u_s
gap_grid = np.linspace(ev + 0.05, ec - 0.05, 40)
for channel in "sp":
    assert np.all(np.diff([fine.green(x, channel) for x in gap_grid]) < 0)

# a stronger isovalent perturbation, chosen to bind 0.5 eV below E_c
target_depth = 0.5
u_strong = 1 / fine.green(ec - target_depth, "p")
assert u_strong < u_crit

# Dyson condition against direct diagonalization, and symmetry of channels
folded = {n: Host(folded_mesh(n)) for n in (2, 4, 8)}
dyson_error = 0.0
for u in (u_p, u_strong):
    root = folded[2].p_level(u)
    levels, _ = defect_supercell(2, u_s, u)
    nearest = np.sort(np.abs(levels - root))[:3]
    dyson_error = max(dyson_error, nearest.max())
assert dyson_error < 1e-7
f2 = folded[2]
mid = 0.5 * (f2.ev + f2.ec)
g_matrix = np.einsum("kin,kjn,kn->ij", f2.v[:, :4], f2.v[:, :4].conj(),
                     1 / (mid - f2.e)) / len(f2.k)
assert np.abs(g_matrix - np.diag(np.diag(g_matrix))).max() < 1e-9

# unbound states return to the edge with growing cell, bound ones do not
depth_anti = {n: h.ec - h.p_level(u_p) for n, h in folded.items()}
depth_strong = {n: ec - h.p_level(u_strong) for n, h in folded.items()}
assert depth_anti[4] < 0.3 * depth_anti[2]
assert depth_anti[8] < 0.3 * depth_anti[4]
assert abs(depth_strong[8] - target_depth) < 0.02

# relaxed antisite: shorter C-C bonds and longer back bonds
contraction = 0.12
relaxed = {}
for n in (2, 4):
    levels, n_occ = defect_supercell(n, u_s, u_p, contraction)
    relaxed[n] = (levels[n_occ - 1] - folded[n].ev,
                  folded[n].ec - levels[n_occ])
for side in (0, 1):
    assert relaxed[4][side] < 0.05
    assert relaxed[4][side] < 0.5 * max(relaxed[2][side], 0) + 0.003

# weaker Si-Si coupling: a wider gap and reshaped conduction bands
wide = Host(primitive_mesh(20), sigma2=1.0)
ev_w, ec_w = wide.true_edges()
g_wide = wide.edge_green(ec_w, "p")
assert ec_w - ev_w > ec - ev
assert g_wide > 1 / u_p and wide.edge_green(ec_w, "s") > 1 / u_s

# ------------------------------------- short-range well versus Coulomb tail
step = 0.02
r = step * np.arange(1, 2001)


def lowest_radial(potential):
    return eigh_tridiagonal(1 / step ** 2 + potential,
                            np.full(len(r) - 1, -0.5 / step ** 2),
                            select="i", select_range=(0, 0))[0][0]


well = np.where(r < 1, -np.pi ** 2 / 8, 0.0)
assert lowest_radial(0.8 * well) > 0 > lowest_radial(1.5 * well)
coulomb = lowest_radial(-1 / r)
assert abs(coulomb + 0.5) < 1e-3
weak_coulomb = lowest_radial(-0.3 / r)
assert abs(weak_coulomb + 0.3 ** 2 / 2) < 1e-3
m_donor, eps_r = 0.35, 9.7
hartree = sc.physical_constants["Hartree energy in eV"][0]
donor_depth = -coulomb * hartree * m_donor / eps_r ** 2

# ----------------------------------------------------------------- abundance
k_ev = sc.k / sc.e
sites_test, x_test = 400, 4.0
count = np.arange(sites_test + 1)
log_w = (gammaln(sites_test + 1) - gammaln(count + 1)
         - gammaln(sites_test - count + 1) - x_test * count)
prob = np.exp(log_w - log_w.max())
mean_fraction = (prob @ count) / prob.sum() / sites_test
assert abs(mean_fraction * (1 + np.exp(x_test)) - 1) < 1e-9

t_growth, site_density = 2300.0, 4.8e22
ef_anti, ef_vac = 3.5, 4.5
n_anti, n_vac = (site_density / (1 + np.exp(x / (k_ev * t_growth)))
                 for x in (ef_anti, ef_vac))
error_factor = np.exp(0.5 / (k_ev * t_growth))

# ---------------------------------------------------------------------- DLTS
trap_depth, capture, m_dos = 0.65, 1e-15, 0.77       # eV, cm2, electron mass
t1, t2, doping, bias = 0.010, 0.100, 1e16, 10.0      # s, s, cm-3, V


def band_density(temp):
    return 2e-6 * (2 * np.pi * m_dos * sc.m_e * sc.k * temp / sc.h ** 2) ** 1.5


def prefactor(temp):
    speed = 100 * np.sqrt(3 * sc.k * temp / (m_dos * sc.m_e))
    return capture * speed * band_density(temp)


def emission(temp):
    return prefactor(temp) * np.exp(-trap_depth / (k_ev * temp))


window_rate = np.log(t2 / t1) / (t2 - t1)
t_peak = brentq(lambda t: emission(t) - window_rate, 150, 600)
scan = np.linspace(150, 600, 901)
signal = np.exp(-emission(scan) * t1) - np.exp(-emission(scan) * t2)
guess = scan[signal.argmax()]
t_max = minimize_scalar(lambda t: np.exp(-emission(t) * t2)
                        - np.exp(-emission(t) * t1),
                        bounds=(guess - 2, guess + 2), method="bounded").x
assert abs(t_max - t_peak) < 0.05
seen = [k_ev * t * np.log(prefactor(t) / window_rate) for t in (80, 700)]

eps = eps_r * sc.epsilon_0 / 100                     # F/cm


def depletion_width(trapped):
    def drop(width):
        return quad(lambda x: sc.e * (doping - trapped) * x / eps,
                    0, width)[0]
    return brentq(lambda w: drop(w) - bias, 1e-6, 1e-2, xtol=1e-16,
                  rtol=1e-14)


width = depletion_width(0.0)
step_vac = width / depletion_width(n_vac) - 1
step_hypothetical = width / depletion_width(n_anti) - 1
assert abs(step_vac / (-n_vac / (2 * doping)) - 1) < 1e-2

field = sc.e * doping * width / eps                  # V/cm
field_lowering = np.sqrt(sc.e * field / (np.pi * eps))
fermi_depth = k_ev * t_peak * np.log(band_density(t_peak) / doping)
edge_region = np.sqrt(2 * eps * (trap_depth - fermi_depth)
                      / (sc.e * doping))

# -------------------------------------------------------------------- output
print(f"Si on-site s, p: {SI_S:.1f}, {SI_P:.1f} eV")
print(f"C on-site s, p: {C_S:.1f}, {C_P:.1f} eV")
print(f"bond sums ss, xx, xy, sp: {V_SS}, {V_XX}, {V_XY}, {V_SP} eV")
print(f"Si-Si second-neighbour sigma coupling: {SIGMA2:.1f} eV")
print(f"model gap: {ec - ev:.3f} eV")
print(f"antisite shift U_s, U_p: {u_s:.2f}, {u_p:.2f} eV")
print(f"G extrapolated to E_c, s channel: {g_s:.4f} 1/eV (1/U_s = {1/u_s:.4f})")
print(f"G extrapolated to E_c, p channel: {g_p:.4f} 1/eV (1/U_p = {1/u_p:.4f})")
print(f"extrapolated threshold U_c, p channel: {u_crit:.2f} eV")
print(f"threshold shift, mesh 20 to 28: {u_crit - 1/g_p_coarse:.3f} eV")
print(f"extra attraction needed to reach U_c: {u_p - u_crit:.2f} eV")
print(f"stronger U that binds at {target_depth:.1f} eV: {u_strong:.2f} eV")
print(f"largest Dyson-supercell mismatch: {dyson_error:.1e} eV")
for n in (2, 4, 8):
    print(f"N={n}, {8*n**3} atoms: depth below E_c, antisite "
          f"{depth_anti[n]:.5f} eV, strong U {depth_strong[n]:.4f} eV")
print(f"relaxation: C-C bonds shorter by {100*contraction:.0f} %")
for n in (2, 4):
    print(f"relaxed, N={n}: above E_v {relaxed[n][0]:.5f} eV, "
          f"below E_c {relaxed[n][1]:.5f} eV")
print(f"wider-gap model: gap {ec_w - ev_w:.3f} eV, "
      f"U_c {1/g_wide:.2f} eV")
print(f"donor inputs: mass {m_donor} m_e, permittivity {eps_r}")
print(f"Coulomb donor depth, effective mass: {donor_depth:.4f} eV")
print(f"growth temperature: {t_growth:.0f} K, kT {k_ev*t_growth:.4f} eV")
print(f"site density, each sublattice: {site_density:.1e} cm^-3")
print(f"formation energy, antisite and vacancy: {ef_anti}, {ef_vac} eV")
print(f"antisite concentration: {n_anti:.2e} cm^-3")
print(f"carbon-vacancy concentration: {n_vac:.2e} cm^-3")
print(f"antisite to vacancy ratio: {n_anti/n_vac:.0f}")
print(f"factor from a 0.5 eV formation-energy error: {error_factor:.1f}")
print(f"vacancy level below E_c: {trap_depth:.2f} eV")
print(f"capture cross-section: {capture:.0e} cm2, mass {m_dos} m_e")
print(f"DLTS times: {1e3*t1:.0f} and {1e3*t2:.0f} ms")
print(f"window emission rate: {window_rate:.2f} 1/s")
print(f"vacancy peak temperature: {t_peak:.1f} K")
print(f"depths seen from 80 to 700 K: {seen[0]:.2f} to {seen[1]:.2f} eV")
print(f"doping: {doping:.0e} cm^-3, total band bending: {bias:.0f} V")
print(f"vacancy capacitance step dC/C: {step_vac:.2e}")
print(f"step if the antisite had such a level: {step_hypothetical:.2e}")
print(f"depletion width: {1e4*width:.3f} um")
print(f"largest field: {field/1e6:.3f} MV/cm")
print(f"Coulomb barrier lowering at that field: {field_lowering:.3f} eV")
print(f"edge region over depletion width: {edge_region/width:.2f}")
print("all assertions hold")
```

It prints:

```
Si on-site s, p: -4.8, 4.3 eV
C on-site s, p: -8.5, 2.1 eV
bond sums ss, xx, xy, sp: -12.4, 4.5, 5.9, 6.0 eV
Si-Si second-neighbour sigma coupling: 1.3 eV
model gap: 2.428 eV
antisite shift U_s, U_p: -3.70, -2.20 eV
G extrapolated to E_c, s channel: -0.0746 1/eV (1/U_s = -0.2703)
G extrapolated to E_c, p channel: -0.1288 1/eV (1/U_p = -0.4545)
extrapolated threshold U_c, p channel: -7.77 eV
threshold shift, mesh 20 to 28: -0.060 eV
extra attraction needed to reach U_c: 5.57 eV
stronger U that binds at 0.5 eV: -13.52 eV
largest Dyson-supercell mismatch: 1.0e-14 eV
N=2, 64 atoms: depth below E_c, antisite 0.06491 eV, strong U 0.7651 eV
N=4, 512 atoms: depth below E_c, antisite 0.00854 eV, strong U 0.5185 eV
N=8, 4096 atoms: depth below E_c, antisite 0.00110 eV, strong U 0.5002 eV
relaxation: C-C bonds shorter by 12 %
relaxed, N=2: above E_v 0.00565 eV, below E_c 0.04591 eV
relaxed, N=4: above E_v 0.00079 eV, below E_c 0.00593 eV
wider-gap model: gap 3.605 eV, U_c -5.02 eV
donor inputs: mass 0.35 m_e, permittivity 9.7
Coulomb donor depth, effective mass: 0.0506 eV
growth temperature: 2300 K, kT 0.1982 eV
site density, each sublattice: 4.8e+22 cm^-3
formation energy, antisite and vacancy: 3.5, 4.5 eV
antisite concentration: 1.03e+15 cm^-3
carbon-vacancy concentration: 6.62e+12 cm^-3
antisite to vacancy ratio: 155
factor from a 0.5 eV formation-energy error: 12.5
vacancy level below E_c: 0.65 eV
capture cross-section: 1e-15 cm2, mass 0.77 m_e
DLTS times: 10 and 100 ms
window emission rate: 25.58 1/s
vacancy peak temperature: 326.9 K
depths seen from 80 to 700 K: 0.14 to 1.48 eV
doping: 1e+16 cm^-3, total band bending: 10 V
vacancy capacitance step dC/C: -3.31e-04
step if the antisite had such a level: -5.28e-02
depletion width: 1.035 um
largest field: 0.193 MV/cm
Coulomb barrier lowering at that field: 0.107 eV
edge region over depletion width: 0.21
all assertions hold
```
